# Labelling Hexagonal and Cubic Layers in Nanowires from Their Stacking Letters: a program that tests the result

```python
"""
Result under test: in a stack of close-packed layers with positions A, B, C,
a layer is hexagonal (h) if its two neighbours have the same letter and
cubic (c) otherwise. The label must agree with the real atomic geometry.

Symbols: a_cubic  cubic lattice constant
         a_hex    distance between neighbouring atoms within one layer
         spacing  distance between successive layers
         repeat   lateral distance between columns seen along a close-packed row
         bond     length of the tetrahedral bond
A letter of a III-V wire names the two atoms joined by a bond along the axis.
End layers of a finite wire are unclassified and are marked '-'.
"""
from itertools import groupby, product
import numpy as np
from scipy.stats import norm


def classify(letters, periodic=False):
    n = len(letters)
    if not set(letters) <= set("ABC"):
        raise ValueError("unknown letter")
    last = n if periodic else n - 1
    if any(letters[i] == letters[(i + 1) % n] for i in range(last)):
        raise ValueError("equal adjacent layers")
    result = []
    for i in range(n):
        if not periodic and i in (0, n - 1):
            result.append("-")
        else:
            same = letters[i - 1] == letters[(i + 1) % n]
            result.append("h" if same else "c")
    return "".join(result)


def is_legal(letters):
    try:
        classify(letters)
        return True
    except ValueError:
        return False


def steps_of(letters):
    numbers = ["ABC".index(s) for s in letters]
    return [1 if (q - p) % 3 == 1 else -1 for p, q in zip(numbers, numbers[1:])]


def letters_from_steps(steps, start=0):
    numbers = np.concatenate([[start], start + np.cumsum(steps)]) % 3
    return "".join("ABC"[int(k)] for k in numbers)


# ---------- ideal geometry, in units of a_hex ----------
A1 = np.array([1.0, 0.0])
A2 = np.array([0.5, np.sqrt(3) / 2])
HOLLOW = (A1 + A2) / 3
SPACING = np.sqrt(2 / 3)
BOND = np.sqrt(3 / 8)
CELLS = np.array([i * A1 + j * A2 for i in range(-3, 4) for j in range(-3, 4)])


def layer_points(letter, height):
    flat = CELLS + "ABC".index(letter) * HOLLOW
    return np.column_stack([flat, np.full(len(flat), height)])


def centre_point(letter, height):
    return np.append("ABC".index(letter) * HOLLOW, height)


def shell_has_inversion(letters, i):
    points = np.vstack([layer_points(s, k * SPACING) for k, s in enumerate(letters)])
    vectors = points - centre_point(letters[i], i * SPACING)
    shell = vectors[np.abs(np.linalg.norm(vectors, axis=1) - 1) < 1e-6]
    assert len(shell) == 12
    gaps = np.linalg.norm(shell[:, None, :] + shell[None, :, :], axis=2)
    return bool(np.all(gaps.min(axis=1) < 1e-6))


def distance_across_axial_bond(letters, i):
    upper_atom = centre_point(letters[i - 1], (i - 1) * SPACING + BOND)
    lower_atoms = layer_points(letters[i + 1], (i + 1) * SPACING)
    return np.linalg.norm(lower_atoms - upper_atom, axis=1).min()


sequences = ["".join(t) for t in product("ABC", repeat=7) if is_legal("".join(t))]
assert len(sequences) == 3 * 2**6
words = {}
hex_distances, cubic_distances = [], []
for seq in sequences:
    labels = classify(seq)
    words.setdefault(labels, []).append(seq)
    steps = steps_of(seq)
    assert steps[-1] == steps[0] * (-1) ** labels.count("h")
    for i in range(1, 6):
        assert shell_has_inversion(seq, i) == (labels[i] == "c")
        store = hex_distances if labels[i] == "h" else cubic_distances
        store.append(distance_across_axial_bond(seq, i))
        # four bonds on the lower atom of the axial pair
        atom = centre_point(seq[i], i * SPACING)
        uppers = np.vstack([layer_points(s, k * SPACING + BOND)
                            for k, s in enumerate(seq)])
        separations = np.linalg.norm(uppers - atom, axis=1)
        assert np.sum(np.abs(separations - BOND) < 1e-6) == 4
        assert separations.min() > BOND - 1e-6
    # the next layer decides the label of the present top layer
    options = [classify(seq + s)[-2] for s in "ABC" if s != seq[-1]]
    assert sorted(options) == ["c", "h"]
    # one wrong letter
    for i in range(1, 6):
        wrong = [seq[:i] + s + seq[i + 1:] for s in "ABC" if s != seq[i]]
        silent = [w for w in wrong if is_legal(w)]
        assert len(silent) == (1 if labels[i] == "h" else 0)
        for w in silent:
            changed = [k for k in range(7) if classify(w)[k] != labels[k]]
            assert changed == [k for k in (i - 1, i + 1) if 0 < k < 6]
    # one wrong step, between layers k and k+1
    for k in range(1, 5):
        altered = list(steps)
        altered[k] *= -1
        new = classify(letters_from_steps(altered))
        assert [m for m in range(7) if new[m] != labels[m]] == [k, k + 1]
assert len(words) == 2**5 and all(len(v) == 6 for v in words.values())
assert np.allclose(hex_distances, 5 / 3 * BOND)
assert np.allclose(cubic_distances, np.sqrt(11 / 3) * BOND)

# a periodic stack always has an even number of hexagonal layers
for period in range(2, 9):
    for t in product("ABC", repeat=period):
        if all(t[i] != t[i - 1] for i in range(period)):
            assert classify("".join(t), periodic=True).count("h") % 2 == 0


# ---------- letters read from crystals given by atomic coordinates ----------
def letters_of_planes(points, normal, lateral, repeat_length, expected_spacing):
    heights = np.round(points @ normal, 6)
    levels = np.unique(heights)
    assert np.allclose(np.diff(levels), expected_spacing, atol=1e-5)
    found = ""
    for level in levels:
        thirds = 3 * (points[heights == level] @ lateral) / repeat_length
        assert np.allclose(thirds, np.round(thirds), atol=1e-6)
        values = set((np.round(thirds).astype(int) % 3).tolist())
        assert len(values) == 1
        found += "ABC"[values.pop()]
    return found


a_cubic = 0.565                       # nm, rough value for GaAs
a_hex = a_cubic / np.sqrt(2)
spacing = a_hex * SPACING
repeat = a_hex * np.sqrt(3) / 2
bond = a_hex * BOND
assert np.isclose(bond, a_cubic * np.sqrt(3) / 4)

normal = np.ones(3) / np.sqrt(3)
lateral = np.array([1, 1, -2]) / np.sqrt(6)
fcc = np.array([p for p in product(range(-4, 5), repeat=3) if sum(p) % 2 == 0])
fcc = fcc * a_cubic / 2
cut_cubic = letters_of_planes(fcc, normal, lateral, repeat, a_cubic / np.sqrt(3))
assert set(classify(cut_cubic)[1:-1]) == {"c"}

height = fcc @ normal
below = fcc[height < -1e-9]
mirrored = below - 2 * np.outer(below @ normal, normal)
twin_crystal = np.vstack([fcc[height < 1e-9], mirrored])
cut_twin = letters_of_planes(twin_crystal, normal, lateral, repeat, spacing)
labels_twin_cut = classify(cut_twin)
assert labels_twin_cut.count("h") == 1
assert labels_twin_cut.index("h") == len(cut_twin) // 2


def hexagonal_crystal(basis, layers_per_cell):
    b1 = np.array([1, 0, 0])
    b2 = np.array([-0.5, np.sqrt(3) / 2, 0])
    b3 = np.array([0, 0, layers_per_cell * SPACING])
    return np.array([(u + i) * b1 + (v + j) * b2 + (w + k) * b3
                     for u, v, w in basis
                     for i in range(3) for j in range(3) for k in range(3)])


z_axis, y_axis = np.array([0, 0, 1.0]), np.array([0, 1.0, 0])
basis_2h = [(1/3, 2/3, 1/4), (2/3, 1/3, 3/4)]
basis_4h = [(0, 0, 0), (0, 0, 1/2), (1/3, 2/3, 1/4), (2/3, 1/3, 3/4)]
cut_2h = letters_of_planes(hexagonal_crystal(basis_2h, 2), z_axis, y_axis,
                           np.sqrt(3) / 2, SPACING)
cut_4h = letters_of_planes(hexagonal_crystal(basis_4h, 4), z_axis, y_axis,
                           np.sqrt(3) / 2, SPACING)
assert set(classify(cut_2h)[1:-1]) == {"h"}
inner_4h = classify(cut_4h)[1:-1]
assert all(p != q for p, q in zip(inner_4h, inner_4h[1:]))

# seen at right angles to the close-packed row, the letters coincide
blind = (A1 - A2) / np.linalg.norm(A1 - A2)
blind_sets = [set(np.round(2 * (layer_points(s, 0)[:, :2] @ blind), 6) % 1)
              for s in "ABC"]
assert all(v == {0.0} for v in blind_sets)

# ---------- named sequences ----------
polytypes = {"wurtzite 2H": "AB", "zinc-blende 3C": "ABC",
             "4H": "ABCB", "6H": "ABCACB"}
poly_labels = {k: classify(v, periodic=True) for k, v in polytypes.items()}
assert set(poly_labels["wurtzite 2H"]) == {"h"}
assert set(poly_labels["zinc-blende 3C"]) == {"c"}
assert poly_labels["4H"] in ("hchc", "chch")
single_twin = "ABCABCBACBA"
twin_labels = classify(single_twin)
assert twin_labels.count("h") == 1 and twin_labels[5] == "h"
try:
    classify(single_twin, periodic=True)
    closed_legal = True
except ValueError:
    closed_legal = False
assert not closed_legal
closed_twin = single_twin[:-1]
closed_labels = classify(closed_twin, periodic=True)
assert closed_labels.count("h") == 2

# ---------- worked example and neglected effects ----------
wire = "ABCABCBACBABABABCBCBCABC"
wire_labels = classify(wire)
inner = wire_labels[1:-1]
runs = [(k, len(list(g))) for k, g in groupby(inner)]
n_hex, n_cubic = inner.count("h"), inner.count("c")
wire_steps = steps_of(wire)


def column_positions(letters, angle):
    x = np.array(["ABC".index(s) for s in letters]) * repeat / 3
    z = np.arange(len(letters)) * spacing
    return x * np.cos(angle) + z * np.sin(angle), repeat * np.cos(angle)


def read_absolute(x, period):
    return "".join("ABC"[int(k) % 3] for k in np.round(3 * x / period))


def read_steps(x, period):
    return np.where((np.diff(x) / period) % 1 < 0.5, 1, -1)


max_angle = np.arctan(repeat / (6 * spacing))
x_ok, p_ok = column_positions(wire, 0.99 * max_angle)
x_bad, p_bad = column_positions(wire, 1.01 * max_angle)
assert list(read_steps(x_ok, p_ok)) == wire_steps
assert list(read_steps(x_bad, p_bad)) != wire_steps

angle = np.radians(1.0)
x_tilt, p_tilt = column_positions(wire, angle)
assert list(read_steps(x_tilt, p_tilt)) == wire_steps
absolute = read_absolute(x_tilt, p_tilt)
first_wrong = next(i for i in range(len(wire)) if absolute[i] != wire[i])
drift = spacing * np.tan(angle)
assert first_wrong == int(np.floor(repeat / 6 / drift)) + 1
absolute_labels = classify(absolute)
wrong_layers = [i + 1 for i in range(len(wire)) if absolute_labels[i] != wire_labels[i]]
assert wrong_layers == [first_wrong, first_wrong + 1]


def misread_probability(sigma):
    width = np.sqrt(2) * sigma
    return norm.sf(repeat / 6 / width) + norm.sf(repeat / 3 / width)


rng = np.random.default_rng(7)
true_steps = rng.choice([-1, 1], size=200000)
clean = np.concatenate([[0], np.cumsum(true_steps)]) % 3 * repeat / 3
test_noise = 0.03
noisy = clean + rng.normal(0, test_noise, len(clean))
simulated = np.mean(read_steps(noisy, repeat) != true_steps)
assert abs(simulated - misread_probability(test_noise)) < 0.004   # sampling error
noise = 0.01
p_step = misread_probability(noise)
excess = 0.006
height_error = n_hex * spacing * excess

print("POLYTYPES, read cyclically")
for name, seq in polytypes.items():
    lab = poly_labels[name]
    print(f"{name}: {seq} -> {lab}, hexagonal fraction {lab.count('h')/len(lab):.3f}")
print(f"single twin, finite: {single_twin} -> {twin_labels}")
print(f"twin sequence closed into a period: {closed_twin} -> {closed_labels}")
print("LETTERS READ FROM ATOMIC COORDINATES")
print(f"cubic crystal: {cut_cubic} -> {classify(cut_cubic)}")
print(f"reflected cubic crystal: {cut_twin} -> {labels_twin_cut}")
print(f"wurtzite crystal: {cut_2h} -> {classify(cut_2h)}")
print(f"4H crystal: {cut_4h} -> {classify(cut_4h)}")
print(f"7-layer sequences tested: {len(sequences)}, distinct h/c words: {len(words)}")
print("GEOMETRY OF THE EXAMPLE")
print(f"cubic lattice constant (rough, GaAs): {a_cubic:.3f} nm")
print(f"in-plane atom distance a_hex: {a_hex:.4f} nm")
print(f"layer spacing: {spacing:.4f} nm")
print(f"bond length: {bond:.4f} nm")
print(f"distance across axial bond, h: {hex_distances[0]*a_hex:.4f} nm")
print(f"distance across axial bond, c: {cubic_distances[0]*a_hex:.4f} nm")
print(f"column repeat: {repeat:.4f} nm, shift between letters: {repeat/3:.4f} nm")
print("WIRE")
print(f"letters: {wire}")
print(f"labels:  {wire_labels}")
print("runs: " + " ".join(f"{k}{n}" for k, n in runs))
print(f"layers: {len(wire)}, classified: {len(inner)}, h: {n_hex}, c: {n_cubic}")
print(f"hexagonal fraction of classified layers: {n_hex/len(inner):.4f}")
print(f"wire length, layers times spacing: {len(wire)*spacing:.3f} nm")
print(f"first step: {wire_steps[0]:+d}, last step: {wire_steps[-1]:+d}")
print("NEGLECTED EFFECTS")
print(f"unclassified end layers: {100*2/len(wire):.1f} % of the layers")
print(f"largest rotation for step reading: {np.degrees(max_angle):.2f} degrees")
print(f"example rotation: {np.degrees(angle):.1f} degree, drift per layer {drift:.5f} nm")
print(f"allowed position error of a step: {repeat/6:.4f} nm")
print(f"absolute reading: {absolute}")
print(f"first wrong letter at layer {first_wrong+1} (bottom layer is 1)")
print(f"layers with wrong label in absolute reading: {wrong_layers}")
print(f"column noise (rough): {noise:.3f} nm, misread chance per step {p_step:.2e}")
print(f"expected misread steps in the wire: {(len(wire)-1)*p_step:.2e}")
print(f"noise test at {test_noise:.2f} nm: simulated {simulated:.4f}, "
      f"formula {misread_probability(test_noise):.4f}")
print(f"wurtzite spacing excess (rough): {100*excess:.1f} %")
print(f"resulting height error over all h layers: {height_error:.4f} nm")
print(f"height error / layer spacing: {height_error/spacing:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
POLYTYPES, read cyclically
wurtzite 2H: AB -> hh, hexagonal fraction 1.000
zinc-blende 3C: ABC -> ccc, hexagonal fraction 0.000
4H: ABCB -> hchc, hexagonal fraction 0.500
6H: ABCACB -> hcchcc, hexagonal fraction 0.333
single twin, finite: ABCABCBACBA -> -cccchcccc-
twin sequence closed into a period: ABCABCBACB -> hcccchcccc
LETTERS READ FROM ATOMIC COORDINATES
cubic crystal: ACBACBACBACBA -> -ccccccccccc-
reflected cubic crystal: ACBACBABCABCA -> -ccccchccccc-
wurtzite crystal: CBCBCB -> -hhhh-
4H crystal: ACABACABACAB -> -hchchchchc-
7-layer sequences tested: 192, distinct h/c words: 32
GEOMETRY OF THE EXAMPLE
cubic lattice constant (rough, GaAs): 0.565 nm
in-plane atom distance a_hex: 0.3995 nm
layer spacing: 0.3262 nm
bond length: 0.2447 nm
distance across axial bond, h: 0.4078 nm
distance across axial bond, c: 0.4685 nm
column repeat: 0.3460 nm, shift between letters: 0.1153 nm
WIRE
letters: ABCABCBACBABABABCBCBCABC
labels:  -cccchcccchhhhhchhhhccc-
runs: c4 h1 c4 h5 c1 h4 c3
layers: 24, classified: 22, h: 10, c: 12
hexagonal fraction of classified layers: 0.4545
wire length, layers times spacing: 7.829 nm
first step: +1, last step: +1
NEGLECTED EFFECTS
unclassified end layers: 8.3 % of the layers
largest rotation for step reading: 10.02 degrees
example rotation: 1.0 degree, drift per layer 0.00569 nm
allowed position error of a step: 0.0577 nm
absolute reading: ABCABCBACBACBCBCACACABCA
first wrong letter at layer 12 (bottom layer is 1)
layers with wrong label in absolute reading: [11, 12]
column noise (rough): 0.010 nm, misread chance per step 2.28e-05
expected misread steps in the wire: 5.23e-04
noise test at 0.03 nm: simulated 0.0893, formula 0.0903
wurtzite spacing excess (rough): 0.6 %
resulting height error over all h layers: 0.0196 nm
height error / layer spacing: 0.060
ALL CHECKS PASSED
```
